# Why the Hall density of a delta layer can miss electrons

A Hall measurement on a delta-doped layer can supply the sheet density for the next calculation: the number of active donors, or the charge in a Schrödinger–Poisson model of the confining potential. Before the low-field Hall density is used there, one must decide whether it is the total electron density. Unit Hall factors do not settle the question. Even with them, the low-field Hall density is too small if several subbands conduct in parallel with unequal mobilities.

## A layer with two populations

Consider an n-type delta layer in a 20 nm tensile-strained Si(001) film on relaxed SiGe with 20 % Ge, at 77 K. Strain lowers the two valleys whose in-plane mass is isotropic, $m=0.19\,m_0$. The chosen round parameters are

- lower subband: $n_1=1.5\times10^{13}\ \mathrm{cm^{-2}}$, $\mu_1=100\ \mathrm{cm^2/Vs}$;
- upper subband: $n_2=0.5\times10^{13}\ \mathrm{cm^{-2}}$, $\mu_2=400\ \mathrm{cm^2/Vs}$.

The upper subband is given the higher mobility because its electrons lie, on average, further from the donor plane. The total density is $n=2.0\times10^{13}\ \mathrm{cm^{-2}}$.

Electrons have charge $-e$, and the field $B$ points along $+z$. In one subband with scattering time $\tau$ and mobility $\mu=e\tau/m$, the steady drift velocity balances friction against the electric and magnetic forces:

$$\frac{m\mathbf v}{\tau}=-e(\mathbf E+\mathbf v\times\mathbf B)
\quad\Rightarrow\quad
\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B).$$

Since $\mathbf v\times\mathbf B=B(v_y,-v_x)$,

$$v_x=-\mu E_x-\mu Bv_y,\qquad v_y=-\mu E_y+\mu Bv_x .$$

Inserting each equation into the other gives

$$v_x=\frac{-\mu E_x+\mu^2BE_y}{1+\mu^2B^2},\qquad
v_y=\frac{-\mu^2BE_x-\mu E_y}{1+\mu^2B^2}.$$

The current density is $\mathbf j=-en\mathbf v$, so

$$\sigma_{xx}=\sigma_{yy}=\frac{en\mu}{1+\mu^2B^2},\qquad
\sigma_{yx}=-\sigma_{xy}=\frac{en\mu^2B}{1+\mu^2B^2}.$$

All subbands feel the same in-plane electric field, so their currents, and hence their conductivities, add. Write $S$ for the total $\sigma_{xx}$ and $H$ for the total $\sigma_{yx}$. In a Hall bar no net current flows sideways:

$$j_y=HE_x+SE_y=0\quad\Rightarrow\quad E_x=-\frac{S}{H}E_y .$$

The longitudinal current is then $j_x=SE_x-HE_y=-(S^2+H^2)E_y/H$, and the Hall coefficient is

$$R_H\equiv\frac{E_y}{j_xB}=-\frac{H}{B(S^2+H^2)}. \tag{1}$$

For a single subband, $S^2+H^2=(en\mu)^2/(1+\mu^2B^2)$ and (1) gives $R_H=-1/(en)$ at every field. A unit Hall factor means that this value holds at low field, as it does for each of the two subbands.

For both together at low field, $\mu_iB\ll1$, we have $S\to e\sum n_i\mu_i$ and $H\to eB\sum n_i\mu_i^2$. The term $H^2$ is smaller than $S^2$ by a factor of order $B^2$ and drops out. The Hall density is therefore

$$n_H\equiv\frac{1}{e|R_H|}=\frac{\left(\sum_i n_i\mu_i\right)^2}{\sum_i n_i\mu_i^2}. \tag{2}$$

The two sums are

$$\sum n_i\mu_i=(1.5+2.0)\times10^{15}=3.5\times10^{15}\ \mathrm{(Vs)^{-1}},$$

$$\sum n_i\mu_i^2=(1.5+8.0)\times10^{17}=9.5\times10^{17}\ \mathrm{cm^2/(Vs)^2}.$$

Hence

$$n_H=\frac{(3.5\times10^{15})^2}{9.5\times10^{17}}\ \mathrm{cm^{-2}}=1.29\times10^{13}\ \mathrm{cm^{-2}},$$

which is 64 % of the electrons present. Read as a donor count, it would suggest that $0.71\times10^{13}\ \mathrm{cm^{-2}}$ donors are inactive, although no electron is missing.

The reason is visible in the sideways currents. From $j_y=0$ at low field, $E_y=-\mu_HBE_x$ with

$$\mu_H=\frac{\sum n_i\mu_i^2}{\sum n_i\mu_i}=271\ \mathrm{cm^2/Vs}.$$

Subband $i$ alone then carries

$$j_{y,i}=en_i\mu_i(\mu_iBE_x+E_y)=en_i\mu_i(\mu_i-\mu_H)BE_x .$$

The fast electrons carry a positive sideways current for positive $BE_x$, the slow ones an equal and opposite current. Only the sum vanishes. The Hall field is a compromise weighted towards the fast subband.

The same $\mu_H$ is the mobility obtained by dividing the sheet conductance, 0.561 mS, by $en_H$. The true mean mobility is $3.5\times10^{15}/2.0\times10^{13}=175\ \mathrm{cm^2/Vs}$. The density is too low and the mobility too high by the same factor, 1.55, so their product still gives the correct conductance. Agreement with the measured conductance is thus no evidence for either number.

## The general statement and its proof

Let $\langle X\rangle=\sum_i n_iX_i/n$ denote an average over all electrons. For any number of parallel subbands with carriers of one sign, unit Hall factors and $\mu_iB\ll1$, equation (2) reads

$$\frac{n_H}{n}=\frac{\langle\mu\rangle^2}{\langle\mu^2\rangle}\le1. \tag{3}$$

The inequality follows from

$$\langle\mu^2\rangle-\langle\mu\rangle^2=\left\langle(\mu-\langle\mu\rangle)^2\right\rangle\ge0 .$$

A sum of squares with positive weights vanishes only if every term does. Equality therefore holds if and only if all occupied subbands have the same mobility. Under these conditions, a layer with several subbands has a correct Hall density only if their mobilities are equal.

For two subbands the missing density follows by subtracting (2) from $n_1+n_2$. The numerator over the common denominator is

$$(n_1+n_2)(n_1\mu_1^2+n_2\mu_2^2)-(n_1\mu_1+n_2\mu_2)^2
=n_1n_2(\mu_1^2+\mu_2^2-2\mu_1\mu_2),$$

because the terms in $n_1^2$ and $n_2^2$ cancel. Thus

$$n-n_H=\frac{n_1n_2(\mu_1-\mu_2)^2}{n_1\mu_1^2+n_2\mu_2^2}. \tag{4}$$

If $\mu_2/\mu_1\to\infty$ at fixed populations, (4) tends to $n_1$, and the measurement counts the fast subband alone. With the example's populations, $n_H$ would then be 25 % of the total.

## How large can the error be?

Suppose the populations are unknown, but all mobilities lie between $\mu_{\min}$ and $\mu_{\max}=r\mu_{\min}$. For every subband $(\mu_i-\mu_{\min})(\mu_{\max}-\mu_i)\ge0$. Averaging this product gives

$$\langle\mu^2\rangle\le(\mu_{\min}+\mu_{\max})\langle\mu\rangle-\mu_{\min}\mu_{\max}.$$

Divide by $\langle\mu\rangle^2$ and set $s=1/\langle\mu\rangle$:

$$\frac{n}{n_H}\le(\mu_{\min}+\mu_{\max})s-\mu_{\min}\mu_{\max}s^2 .$$

The right side is a downward parabola in $s$. Its maximum lies at $s=(\mu_{\min}+\mu_{\max})/(2\mu_{\min}\mu_{\max})$ and equals $(\mu_{\min}+\mu_{\max})^2/(4\mu_{\min}\mu_{\max})$. Therefore

$$n_H\le n\le\frac{(1+r)^2}{4r}\,n_H. \tag{5}$$

The upper limit is reached when only the two extreme mobilities occur and the mean sits at the maximum of the parabola. With a fraction $f$ of fast electrons,

$$\mu_{\min}+f(\mu_{\max}-\mu_{\min})=\frac{2\mu_{\min}\mu_{\max}}{\mu_{\min}+\mu_{\max}}
\quad\Rightarrow\quad f=\frac{1}{1+r}.$$

For $r=4$ the smallest possible $n_H/n$ is 0.64, at $f=0.20$. The example, with $f=0.25$, is close to this worst case. From $n_H=1.29\times10^{13}\ \mathrm{cm^{-2}}$ and $r=4$ alone, (5) places the total between 1.29 and $2.01\times10^{13}\ \mathrm{cm^{-2}}$.

Relative to the total density, the largest error is

$$1-\frac{4r}{(1+r)^2}=\left(\frac{r-1}{r+1}\right)^2 .$$

Under the conditions of (3), an error below 5 % is guaranteed, whatever the populations, if the mobilities differ by a factor of no more than 1.57.

## Does a stronger magnetic field help?

It does in principle. When $\mu_iB\gg1$ for every subband, $\sigma_{yx}$ of each tends to $en_i/B$, independent of its mobility, while $\sigma_{xx}$ falls as $1/B^2$. Equation (1) then gives $R_H\to-1/(en)$. This is the classical limit, without Landau quantization. The example layer cannot reach it: $\mu_1B=1$ requires 100 T, where the Landau-level spacing $\hbar eB/m$ is 61 meV, larger than both the thermal energy and the Fermi energy of the upper subband.

To find the field required for two subbands, combine the conductivities into

$$\Sigma=S+iH=e\sum_i\frac{n_i\mu_i}{1-i\mu_iB}
=en\,\frac{\langle\mu\rangle-ipB}{(1-i\mu_1B)(1-i\mu_2B)},\qquad p=\mu_1\mu_2 .$$

Since $\operatorname{Im}(1/\Sigma)=-H/(S^2+H^2)$, equation (1) is $R_H=\operatorname{Im}(1/\Sigma)/B$. Multiplying numerator and denominator of $1/\Sigma$ by $\langle\mu\rangle+ipB$ gives

$$\frac1\Sigma=\frac{[1-pB^2-i(\mu_1+\mu_2)B]\,[\langle\mu\rangle+ipB]}{en(\langle\mu\rangle^2+p^2B^2)} .$$

The imaginary part of the numerator is $-B[(\mu_1+\mu_2)\langle\mu\rangle-p+p^2B^2]$. With only two mobilities present, $\langle(\mu-\mu_1)(\mu-\mu_2)\rangle=0$, so $(\mu_1+\mu_2)\langle\mu\rangle-p=\langle\mu^2\rangle$. Hence

$$R_H=-\frac1{en}\,\frac{\langle\mu^2\rangle+p^2B^2}{\langle\mu\rangle^2+p^2B^2}. \tag{6}$$

The excess of $|R_H|$ over $1/(en)$ is proportional to $1/(\langle\mu\rangle^2+p^2B^2)$. It has fallen to half its low-field value at

$$B^*=\frac{\langle\mu\rangle}{\mu_1\mu_2}
=\frac{0.0175}{0.01\times0.04}\ \mathrm T=44\ \mathrm T .$$

Even there the Hall density in this classical model is only $1.57\times10^{13}\ \mathrm{cm^{-2}}$. Between 1 T and 8 T it rises from 1.2897 to $1.3045\times10^{13}\ \mathrm{cm^{-2}}$, about 1 %. A Hall voltage that looks linear in $B$ over this range does not show that a single mobility is present.

The resistance carries another trace of the second population. Expanding to order $B^2$, $S=en(\langle\mu\rangle-\langle\mu^3\rangle B^2)$ and $H=en\langle\mu^2\rangle B$. From $\rho_{xx}=S/(S^2+H^2)=1/(S+H^2/S)$,

$$\frac{\rho_{xx}(B)}{\rho_{xx}(0)}-1\simeq B^2\left[\frac{\langle\mu^3\rangle}{\langle\mu\rangle}-\left(\frac{\langle\mu^2\rangle}{\langle\mu\rangle}\right)^2\right].$$

The full tensor gives 1.4 % at 8 T for the example. This model contains no quantum interference, which can add a magnetoresistance of its own. It also ignores the thermal spread of mobilities within a subband: with $\tau$ proportional to energy at 77 K, the upper subband alone gives 0.9 % at 8 T and the pair gives 2.2 %. A signal this small would therefore not by itself identify two subbands.

## Scattering between the subbands

Electrons can also scatter from one subband to the other, and then no subband has an independent friction law. Equation (3) still holds for elastic, rotationally invariant scattering of degenerate electrons, if the subbands have equal masses and equal densities of states $D$.

Write the deviation from equilibrium as $\delta f_i=-e(-\partial f_0/\partial E)\,\mathbf E\cdot\boldsymbol\Lambda_i(\theta)$, where $\theta$ is the direction of motion. The magnetic force rotates electrons at the rate $\omega_c=eB/m$. The linear Boltzmann equation is

$$\sum_j\int\frac{d\theta'}{2\pi}W_{ij}(\theta-\theta')[\boldsymbol\Lambda_i(\theta)-\boldsymbol\Lambda_j(\theta')]+\omega_c\partial_\theta\boldsymbol\Lambda_i=\mathbf v_i .$$

The source has $v_x+iv_y=v_ie^{i\theta}$, so $\Lambda_{x,i}+i\Lambda_{y,i}=\lambda_ie^{i\theta}$. For $W$ even in angle this leaves

$$(K+i\omega_c)\lambda=v,\qquad
K_{ij}=\delta_{ij}\sum_k\overline{W_{ik}}-\overline{W_{ij}\cos\theta},$$

where bars are angular averages. Equal densities of states and detailed balance give $W_{ij}=W_{ji}$, so $K$ is real and symmetric. To first order in $B$, $\lambda=\lambda^0-i\omega_cK^{-1}\lambda^0$ with $\lambda^0=K^{-1}v$.

The currents follow from the angular averages of $v_x\Lambda_x$ and $v_y\Lambda_x$:

$$S=\frac{e^2D}{2}\sum_iv_i\lambda_i^0,\qquad
H=-\frac{e^2D}{2}\sum_iv_i\operatorname{Im}\lambda_i
=\frac{e^2D\omega_c}{2}\sum_i(\lambda_i^0)^2 .$$

The last step uses the symmetry of $K$: $v^TK^{-1}\lambda^0=(K^{-1}v)^T\lambda^0$. With $n_i=Dmv_i^2/2$, the contribution of subband $i$ to $S$ defines its drift mobility $\mu_i=e\lambda_i^0/(mv_i)$. Substitution gives $S=e\sum n_i\mu_i$ and $H=eB\sum n_i\mu_i^2$, which is (2) again. The mobilities are now those of the coupled system at zero magnetic field. Equal masses and densities of states only shorten the algebra: for isotropic subbands with different $m_i$ and $D_i$, detailed balance makes $D_iK_{ij}$ symmetric, each subband has its own $\omega_{c,i}=eB/m_i$, and the same steps lead to (2).

A numerical solution on two Fermi circles, with the example's densities and one chosen set of rates, gave mobilities of 109 and $388\ \mathrm{cm^2/Vs}$. The Hall density, computed directly from the solution in a small magnetic field, was 0.687 of the total, in agreement with (3) for these mobilities. The difference from 0.645 reflects the different mobilities, not a failure of the formula.

## When the Hall factors are not one

If subband $i$ alone would give $R_H=-r_i/(en_i)$ at low field, its transverse conductivity is $en_ir_i\mu_i^2B$, and (3) becomes

$$\frac{n_H}{n}=\frac{\langle\mu\rangle^2}{\langle r\mu^2\rangle}. \tag{7}$$

The Hall density exceeds the total when $\langle r\mu^2\rangle<\langle\mu\rangle^2$. Elliptical valleys can cause this. Take two equally filled valleys with crossed axes, masses $m_l$ and $m_t$, and the same scattering time. At low field each has $\sigma_{yx}/n=e^3\tau^2B/(m_lm_t)$, while the mean mobility is $\mu=\tfrac12e\tau(1/m_l+1/m_t)$. Dividing $\sigma_{yx}$ by $en\mu^2B$ gives

$$r=\frac{4m_lm_t}{(m_l+m_t)^2}=0.57$$

for $m_l=0.916\,m_0$ and $m_t=0.19\,m_0$. Such valleys alone would give a Hall density 1.76 times the true one. In unstrained Si(001) layers where these valleys are occupied, the two errors compete, and the sign of the total error must be calculated.

Thermal smearing acts the other way in the example. If $\tau$ grows in proportion to the energy, electrons of different energy within one subband have different mobilities, and the variance argument applies inside the subband too. At 77 K the Hall factors are 1.015 and 1.099, and (7) lowers $n_H/n$ from 0.64 to 0.59. This is below the floor from (5), which assumed unit Hall factors.

## The example beside a real layer

The densities and mobilities are round values in the rough range of heavily doped silicon layers. The mobility ratio of 4 is an assumption; it should depend strongly on how far the donors spread, and no scattering calculation is made here to determine it. A Hartree calculation for the same total density, with donors spread over 2 nm and hard walls at the film surfaces, puts 66 % of the electrons in the lowest subband, 24 % in the second and 10 % in higher ones. It omits exchange, correlation and valley splitting. These omissions can shift the shares. Changing the donor spread from 0.5 to 4 nm moves the lowest share from 72 % to 56 %. Giving all higher subbands $400\ \mathrm{cm^2/Vs}$ yields $n_H/n=0.67$, so replacing the round populations by the calculated ones matters little here. The assumption that the higher subbands share one mobility matters more: with $800\ \mathrm{cm^2/Vs}$ for the third and higher ones, the ratio would be 0.54. With a strain splitting of roughly 0.13 eV, the elliptical valleys hold a negligible share of the electrons in this potential.

Classical transport is a further weak assumption. The product of Fermi wavevector and mean free path is only 3 to 4. The standard leading-logarithm estimate of the electron–electron correction, taken over here without derivation and with its interaction coefficient set to one, changes $R_H$ by about 10 % if the scattering time of the slow subband is used in the logarithm, and by about 4 % with that of the fast one. With that coefficient the correction raises $|R_H|$, so it lowers $n_H$, as the thermal Hall factors do. For the assumed mobilities, two thirds of the total is therefore the uncorrected upper end: the thermal factors alone give 0.58 to 0.59, and both corrections together give 0.53 to 0.57. The example supports a Hall density between about one half and two thirds of the total. The main values are listed in the numerical output below.

## Values computed for the example and the checks

```
temperature: 77 K
lower subband density: 1.500 1e13 cm^-2
upper subband density: 0.500 1e13 cm^-2
lower subband mobility: 100 cm^2/Vs
upper subband mobility: 400 cm^2/Vs
total density: 2.000 1e13 cm^-2
mean mobility: 175.0 cm^2/Vs
mean square mobility: 47500 (cm^2/Vs)^2
sheet conductance: 0.5608 mS
low-field Hall coefficient: -48.40 m^2/C
low-field Hall density: 1.289 1e13 cm^-2
Hall density / total density: 0.6447
apparent missing density: 0.711 1e13 cm^-2
Hall mobility: 271.4 cm^2/Vs
worst Hall share at this mobility ratio: 0.6400
fast-subband fraction at the worst case: 0.200
largest total density allowed by n_H and ratio: 2.015 1e13 cm^-2
field B* where R_H is halfway: 43.75 T
Hall density at 1 T: 1.2897 1e13 cm^-2
Hall density at 8 T: 1.3045 1e13 cm^-2
Hall density at B*: 1.568 1e13 cm^-2
magnetoresistance at 8 T: 1.36 %
coupled lower mobility (Boltzmann): 109.1 cm^2/Vs
coupled upper mobility (Boltzmann): 387.9 cm^2/Vs
Hall share, coupled subbands: 0.6869
Hall factor, crossed elliptical valleys: 0.569
Hall share, crossed elliptical valleys alone: 1.757
thermal energy kT: 6.64 meV
lower subband n/DOS: 94.5 meV
upper subband n/DOS: 31.5 meV
thermal Hall factor, lower subband: 1.015
thermal Hall factor, upper subband: 1.099
Hall share with thermal factors: 0.594
k_F l, lower subband: 3.10
k_F l, upper subband: 4.14
electron-electron change of R_H, size: 9.8 %
donor slab width in Hartree model: 2.0 nm
Hartree share, subband 1: 0.659
Hartree share, subband 2: 0.241
Hartree share, subband 3: 0.066
Hartree share, all higher: 0.034
Hartree spacing of subbands 1 and 2: 52.7 meV
Hall share with Hartree populations: 0.669
strain splitting of the valleys: 134 meV
share of electrons in strained-up valleys: 2.1e-06
```
